# Minimum solute fraction for diffusion to sustain a parabolic external scale: a numerical check

```python
"""Minimum solute fraction that diffusion must supply to an external scale.

Result under test (fixed metal surface, surface fraction allowed to reach 0):
    N_min = (Vm/Vox) * sqrt(pi*kp/(2*D))
D   : interdiffusion coefficient of the single-phase alloy, m^2/s
kp  : parabolic constant defined by dX/dt = kp/X, m^2/s
X   : scale thickness, m
Vm  : molar volume of alloy; Vox : oxide volume per mole of solute, m^3/mol
Also tested: the depletion under a scale of initial thickness X0, the time
at which supply fails, and the threshold when the metal surface recedes.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.special import erfc

D, kp = 1e-15, 2e-17
Vm, Vox = 7e-6, 14e-6
X0 = 1e-6
N_rich, N_poor = 0.12, 0.06
t_ref = 1e5

N_min = Vm / Vox * np.sqrt(np.pi * kp / (2 * D))

# --- Symbolic test: diffusion equation, boundary values, flux balance ---
x, t, Ds, ks, Va, Vo = sp.symbols("x t D k V_a V_o", positive=True)
Nb, Ni = sp.symbols("N_b N_i", real=True)
profile = Ni + (Nb - Ni) * sp.erf(x / (2 * sp.sqrt(Ds * t)))
residual = sp.diff(profile, t) - Ds * sp.diff(profile, x, 2)
assert sp.simplify(residual) == 0
assert sp.simplify(profile.subs(x, 0) - Ni) == 0
assert sp.simplify(sp.limit(profile, x, sp.oo) - Nb) == 0
supply = Ds / Va * sp.diff(profile, x).subs(x, 0)
demand = sp.diff(sp.sqrt(2 * ks * t), t) / Vo
bulk_needed = sp.solve(sp.Eq(supply, demand), Nb)[0]
values = {Ds: D, ks: kp, Va: Vm, Vo: Vox, t: t_ref}
threshold_symbolic = float(bulk_needed.subs(Ni, 0).subs(values))
assert abs(threshold_symbolic / N_min - 1) < 1e-10
assert sp.simplify(sp.diff(bulk_needed, t)) == 0
supply_rich = float(supply.subs(
    {Nb: N_rich, Ni: N_rich - N_min}).subs(values))
demand_ref = float(demand.subs(values))
assert abs(supply_rich / demand_ref - 1) < 1e-10

# --- Finite-difference run: existing scale on undepleted alloy ---
a = X0**2 / (2 * kp)
angle = np.pi * N_poor / (2 * N_min)
t_fail = a * np.tan(angle)**2
X_fail = X0 / np.cos(angle)

length = np.sqrt(D * a)
h, dt, n = 0.02 * length, 0.002 * a, 1201
r = D * dt / (2 * h**2)
upper, lower = np.ones(n - 1), np.ones(n - 1)
upper[0] = lower[-1] = 2.0
band = np.zeros((3, n))
band[0, 1:] = -r * upper
band[1] = 1 + 2 * r
band[2, :-1] = -r * lower


def growth_step(thickness):
    """One Runge-Kutta step of dX/dt = kp/X."""
    k1 = kp / thickness
    k2 = kp / (thickness + dt * k1 / 2)
    k3 = kp / (thickness + dt * k2 / 2)
    k4 = kp / (thickness + dt * k3)
    return thickness + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6


N = np.full(n, N_poor)
X = X0
t_fail_num = X_fail_num = surface_at_a = None
for step in range(1, 2501):
    X_new = growth_step(X)
    rhs = (1 - 2 * r) * N
    rhs[:-1] += r * upper * N[1:]
    rhs[1:] += r * lower * N[:-1]
    rhs[0] -= 2 / h * Vm * (X_new - X) / Vox
    N_new = solve_banded((1, 1), band, rhs)
    if step == 500:
        surface_at_a = N_new[0]
    if N_new[0] < 0:
        part = N[0] / (N[0] - N_new[0])
        t_fail_num = (step - 1 + part) * dt
        X_fail_num = X + part * (X_new - X)
        break
    N, X = N_new, X_new
assert t_fail_num is not None and surface_at_a is not None
half_ratio = (N_poor - surface_at_a) / N_min
# tolerances cover the space and time discretization error
assert abs(half_ratio - 0.5) < 1e-3
assert abs(t_fail_num / t_fail - 1) < 3e-3
assert abs(X_fail_num / X_fail - 1) < 2e-3


# --- Quadrature of the surface response at short and very long times ---
def depletion_ratio(tau):
    """Surface depletion / N_min at time tau*a, with s = sqrt(time to go)."""
    end = mp.sqrt(tau)
    integral = mp.quad(lambda s: 2 / mp.sqrt(1 + tau - s * s),
                       [0, 0.9 * end, 0.99 * end, end])
    prefactor = Vm / Vox * np.sqrt(kp / 2) / np.sqrt(np.pi * D)
    return float(prefactor * integral / N_min)


times = [0.1, 1.0, 10.0, 100.0, 1e4]
ratios = [depletion_ratio(v) for v in times]
for v, ratio in zip(times, ratios):
    assert abs(ratio - 2 / np.pi * np.arctan(np.sqrt(v))) < 1e-8
assert all(np.diff(ratios) > 0) and ratios[-1] < 1


# --- Receding metal surface: integrate the similarity equation ---
def threshold_receding(u):
    """Bulk fraction reached from zero fraction at the moving surface."""
    sol = solve_ivp(lambda eta, y: [y[1], -2 * eta * y[1]], (u, u + 8),
                    [0.0, 2 * u], method="DOP853", rtol=1e-11, atol=1e-14)
    return sol.y[0, -1]


def closed_receding(u):
    return np.sqrt(np.pi) * u * np.exp(u**2) * erfc(u)


u = Vm / Vox * np.sqrt(kp / (2 * D))
for trial in (u, 0.2, 1 / np.sqrt(np.pi), 1.5):
    assert abs(threshold_receding(trial) / closed_receding(trial) - 1) < 1e-8
    assert threshold_receding(trial) < min(1, np.sqrt(np.pi) * trial)
    # all metal volume lost is solute: compare with depletion plus recession
    bulk = closed_receding(trial)
    deficit = quad(lambda e: bulk * erfc(e) / erfc(trial),
                   trial, trial + 8, epsabs=1e-13)[0]
    assert abs((bulk * trial + deficit) / trial - 1) < 1e-8
small = 1e-3
fixed_small = np.sqrt(np.pi) * small
shift = 1 - threshold_receding(small) / fixed_small
assert abs(shift / (2 * fixed_small / np.pi) - 1) < 2e-3

N_rec = threshold_receding(u)
X_ref = np.sqrt(2 * kp * t_ref)
print(f"Diffusivity D = {D:.1e} m^2/s")
print(f"Parabolic constant kp = {kp:.1e} m^2/s")
print(f"Alloy molar volume Vm = {Vm*1e6:.1f} cm^3/mol")
print(f"Oxide volume per mole of solute Vox = {Vox*1e6:.1f} cm^3/mol")
print(f"Volume ratio Vm/Vox = {Vm/Vox:.3f}")
print(f"Ratio kp/D = {kp/D:.4f}")
print(f"Threshold, fixed surface, N_min = {N_min:.5f} (mole fraction)")
print(f"Threshold in percent = {100*N_min:.2f} at.%")
print(f"Reference time = {t_ref:.1e} s = {t_ref/3600:.2f} h")
print(f"Scale thickness then (from X=0) = {X_ref*1e6:.3f} micrometre")
print(f"Diffusion length 2 sqrt(D t) then = "
      f"{2e6*np.sqrt(D*t_ref):.2f} micrometre")
print(f"Solute demand then = {demand_ref:.4e} mol/(m^2 s)")
print(f"Solute supply then, rich alloy = {supply_rich:.4e} mol/(m^2 s)")
print(f"Rich alloy bulk fraction = {N_rich:.3f}")
print(f"Rich alloy surface fraction = {N_rich-N_min:.5f}")
print(f"Poor alloy bulk fraction = {N_poor:.3f}")
print(f"Initial scale thickness X0 = {X0*1e6:.2f} micrometre")
print(f"Time constant a = X0^2/(2 kp) = {a:.4e} s")
print(f"Angle pi*N0/(2*N_min), poor alloy = {angle:.4f} rad")
print(f"Failure time, formula = {t_fail:.4e} s = {t_fail/3600:.2f} h")
print(f"Failure time, finite differences = {t_fail_num:.4e} s")
print(f"Failure thickness, formula = {X_fail*1e6:.4f} micrometre")
print(f"Failure thickness, finite differences = "
      f"{X_fail_num*1e6:.4f} micrometre")
print(f"Depletion/N_min at t=a, finite differences = {half_ratio:.5f}")
for v, ratio in zip(times, ratios):
    print(f"Depletion/N_min at t/a = {v:g}, quadrature = {ratio:.5f}")
print(f"Recession parameter u = {u:.4f}")
print(f"Metal recession at reference time = "
      f"{2e6*u*np.sqrt(D*t_ref):.3f} micrometre")
print(f"Threshold with recession = {N_rec:.5f} (mole fraction)")
print(f"Overestimate by fixed surface = {100*(N_min/N_rec-1):.2f} %")
print(f"Leading estimate 2*N_min/pi = {200*N_min/np.pi:.2f} %")
print(f"Receding threshold where fixed result is 1 = "
      f"{threshold_receding(1/np.sqrt(np.pi)):.4f}")
print("success")
```

It prints:

```
Diffusivity D = 1.0e-15 m^2/s
Parabolic constant kp = 2.0e-17 m^2/s
Alloy molar volume Vm = 7.0 cm^3/mol
Oxide volume per mole of solute Vox = 14.0 cm^3/mol
Volume ratio Vm/Vox = 0.500
Ratio kp/D = 0.0200
Threshold, fixed surface, N_min = 0.08862 (mole fraction)
Threshold in percent = 8.86 at.%
Reference time = 1.0e+05 s = 27.78 h
Scale thickness then (from X=0) = 2.000 micrometre
Diffusion length 2 sqrt(D t) then = 20.00 micrometre
Solute demand then = 7.1429e-07 mol/(m^2 s)
Solute supply then, rich alloy = 7.1429e-07 mol/(m^2 s)
Rich alloy bulk fraction = 0.120
Rich alloy surface fraction = 0.03138
Poor alloy bulk fraction = 0.060
Initial scale thickness X0 = 1.00 micrometre
Time constant a = X0^2/(2 kp) = 2.5000e+04 s
Angle pi*N0/(2*N_min), poor alloy = 1.0635 rad
Failure time, formula = 8.0914e+04 s = 22.48 h
Failure time, finite differences = 8.0915e+04 s
Failure thickness, formula = 2.0583 micrometre
Failure thickness, finite differences = 2.0583 micrometre
Depletion/N_min at t=a, finite differences = 0.49999
Depletion/N_min at t/a = 0.1, quadrature = 0.19498
Depletion/N_min at t/a = 1, quadrature = 0.50000
Depletion/N_min at t/a = 10, quadrature = 0.80502
Depletion/N_min at t/a = 100, quadrature = 0.93655
Depletion/N_min at t/a = 10000, quadrature = 0.99363
Recession parameter u = 0.0500
Metal recession at reference time = 1.000 micrometre
Threshold with recession = 0.08384 (mole fraction)
Overestimate by fixed surface = 5.71 %
Leading estimate 2*N_min/pi = 5.64 %
Receding threshold where fixed result is 1 = 0.5842
success
```
